# Zero-point energy in hydrogen passivation of a silicon dangling bond

**Problem.** A dangling bond at the Si/SiO\(_2\) interface, written Si\(^*\), is passivated by hydrogen gas:

\[
\mathrm{Si^*}+\tfrac12\,\mathrm{H_2}\;\rightarrow\;\mathrm{Si{-}H}.
\]

The Si–H group has a stretching mode with harmonic wavenumber \(\nu_s=2100\ \mathrm{cm^{-1}}\) and two bending modes with \(\nu_b=630\ \mathrm{cm^{-1}}\) each. For the H\(_2\) molecule, take the harmonic wavenumber \(\nu_{\mathrm{H_2}}=4401\ \mathrm{cm^{-1}}\). By how much, and in which direction, does zero-point motion change the energy released at 0 K?

Let \(D_e\) be the energy released when all nuclei rest at their energy minima, and \(D_0\) the energy released when every system is in its quantum ground state. If \(Z\) denotes a zero-point energy, then

\[
D_0=\left[E(\mathrm{Si^*})+Z(\mathrm{Si^*})\right]+\tfrac12\left[E(\mathrm{H_2})+Z(\mathrm{H_2})\right]-\left[E(\mathrm{SiH})+Z(\mathrm{SiH})\right].
\]

The three energies \(E\) combine to \(D_e\), so

\[
D_e-D_0=Z(\mathrm{SiH})-Z(\mathrm{Si^*})-\tfrac12 Z(\mathrm{H_2}). \tag{1}
\]

A positive value means that zero-point motion weakens passivation.

## A tempting solution

The reaction exchanges half an H–H bond for one Si–H bond. It seems fair to compare the vibrations along these bonds and to leave out sideways motion on both sides: the bends of Si–H are dropped, and so are the rotation and translation of H\(_2\). A mode of wavenumber \(\nu\) has zero-point energy \(hc\nu/2\), which gives

\[
D_e-D_0\overset{?}{=}\frac{hc}{2}\left(\nu_s-\frac{\nu_{\mathrm{H_2}}}{2}\right).
\]

The bracket is \(2100-2200.5=-100.5\ \mathrm{cm^{-1}}\), and half of it is \(-50.25\ \mathrm{cm^{-1}}\), or \(-0.006\) eV. Zero-point motion would then strengthen passivation very slightly.

## Where it fails

The two omissions are not equivalent. Count the coordinates of one hydrogen atom. An H\(_2\) molecule has six: three translations, two rotations and one vibration. Half a molecule therefore supplies

\[
\tfrac32\ \text{translations}+1\ \text{rotation}+\tfrac12\ \text{vibration}=3\ \text{coordinates}.
\]

In a large container the lowest translational energy tends to zero, and the rotational ground state \(J=0\) has no rotational energy. Leaving these motions out of the zero-point sum is correct.

On the surface, the same three coordinates become one stretch and two bends. All three have restoring forces. Confining the atom sideways costs kinetic energy, even though this motion does not lie along the bond. The bends must be kept because they replace free motions that cost nothing.

## Correct solution

For one harmonic coordinate \(x\) of mass \(m\) and angular frequency \(\omega\), the mean energy is

\[
\langle H\rangle=\frac{\langle p^2\rangle}{2m}+\frac{m\omega^2\langle x^2\rangle}{2}.
\]

The sum of two non-negative numbers is at least twice the square root of their product. The uncertainty relation gives \(\langle p^2\rangle\langle x^2\rangle\ge\hbar^2/4\). Hence

\[
\langle H\rangle\ \ge\ 2\sqrt{\frac{\langle p^2\rangle}{2m}\,\frac{m\omega^2\langle x^2\rangle}{2}}
=\omega\sqrt{\langle p^2\rangle\langle x^2\rangle}\ \ge\ \frac{\hbar\omega}{2}.
\]

The Gaussian \(\psi\propto\exp(-m\omega x^2/2\hbar)\) has \(\langle x^2\rangle=\hbar/(2m\omega)\) and \(\langle p^2\rangle=\hbar m\omega/2\). Each energy term is then \(\hbar\omega/4\), so the bound is reached and the ground energy is \(\hbar\omega/2\).

For several coupled coordinates, multiply each displacement by the square root of its mass. The kinetic energy becomes \(\frac12\sum_i\dot q_i^2\) and the potential energy \(\frac12\sum_{ij}D_{ij}q_iq_j\), with \(D\) symmetric. A rotation of the \(q_i\) diagonalizes \(D\) and leaves the kinetic energy unchanged. The Hamiltonian is then a sum of independent oscillators, whose ground energies add.

Let the dangling-bond site contain \(N\) mobile atoms. It has \(3N\) modes \(\omega_i\) before passivation and \(3N+3\) modes \(\omega_i'\) afterwards. Equation (1) becomes

\[
D_e-D_0=\frac{\hbar}{2}\left(\sum_{i=1}^{3N+3}\omega_i'-\sum_{i=1}^{3N}\omega_i\right)-\frac{\hbar\omega_{\mathrm{H_2}}}{4}. \tag{2}
\]

The factor \(1/4\) is one half from the oscillator times one half from the stoichiometry. Now assume that the \(3N\) modes of silicon and oxide are unchanged by the hydrogen. They cancel, leaving one stretch and two bends. With \(\omega=2\pi c\nu\) and \(h=2\pi\hbar\), so that \(\hbar\omega=hc\nu\),

\[
\boxed{D_e-D_0=\frac{hc}{2}\left(\nu_s+2\nu_b-\frac{\nu_{\mathrm{H_2}}}{2}\right)} \tag{3}
\]

No electric charge enters, so the expression is the same in Gaussian and SI units.

For the given wavenumbers,

\[
\frac{Z(\mathrm{Si{-}H})}{hc}=\frac{2100+2\times630}{2}=1680\ \mathrm{cm^{-1}},
\qquad
\frac{Z(\mathrm{H_2})}{2hc}=\frac{4401}{4}=1100.25\ \mathrm{cm^{-1}}.
\]

Here \(Z(\mathrm{Si{-}H})\) means the three added modes. The difference is \(579.75\ \mathrm{cm^{-1}}\). Since \(1000\ \mathrm{cm^{-1}}\) corresponds to 0.12398 eV,

\[
D_e-D_0=0.57975\times0.12398\ \mathrm{eV}=0.072\ \mathrm{eV}.
\]

Zero-point motion weakens passivation by about 0.07 eV.

## What the number means

Equation (3) can be divided into the part kept by the tempting solution and the part it lost:

\[
D_e-D_0=\underbrace{\frac{hc}{2}\left(\nu_s-\frac{\nu_{\mathrm{H_2}}}{2}\right)}_{-0.006\ \mathrm{eV}}
+\underbrace{hc\,\nu_b}_{+0.078\ \mathrm{eV}}.
\]

The stretch nearly cancels against half the molecular vibration, so the bends determine both the sign and the size. Setting the total to zero gives

\[
\nu_b=\frac12\left(\frac{\nu_{\mathrm{H_2}}}{2}-\nu_s\right)=50.25\ \mathrm{cm^{-1}}.
\]

With the other two wavenumbers fixed, zero-point motion would strengthen passivation only if the bends were softer than this. The tempting answer is the limit \(\nu_b\to0\), in which the hydrogen meets no sideways restoring force.

The reference also matters. If the bond is broken to give a free H atom at rest, there is no molecular vibration to subtract, and the weakening is the full \(1680\ \mathrm{cm^{-1}}\), or 0.208 eV. Half a hydrogen molecule already carries 0.136 eV of this.

Deuterium provides a second case. Isotopes leave the force constants unchanged. If the silicon is held still, each Si–H frequency varies as \(m^{-1/2}\). The molecular frequency does too, because the reduced mass of two equal atoms is \(m/2\). The whole of equation (3) therefore scales by \(\sqrt{m_{\mathrm H}/m_{\mathrm D}}\approx1/\sqrt2\), and the weakening falls from 0.072 to 0.051 eV.

## How far the assumptions can be trusted

**Lattice response.** The cancellation of the silicon modes can be examined with a spring model of a crystal below a (111) surface. In it, 62 silicon atoms move inside a frame of fixed atoms. Bond stretches have a force constant of 130 N/m. A change \(\delta\theta\) of an Si–Si–Si angle costs \(\frac12k_\theta(r_0\delta\theta)^2\), where \(r_0\) is the bond length and \(k_\theta=8\) N/m. These are rough values for silicon. Springs for the Si–H bond and the H–Si–Si angles are adjusted until the three highest modes lie at 2100, 630 and 630 cm\(^{-1}\). The highest silicon mode without hydrogen is at 535 cm\(^{-1}\) in this cluster. It rises with cluster size, to 549 cm\(^{-1}\) with 264 mobile atoms, but the energies quoted below for this model do not change in the digits shown.

Numerical diagonalization with and without hydrogen, inserted in equation (2), gives a weakening of 0.071 eV, which is 0.001 eV below equation (3). With deuterium and the same springs it gives 0.053 eV, slightly above the fixed-lattice value. The model contains no oxide atoms, so it does not size their effect. It also keeps the silicon springs unchanged when the dangling bond is saturated. If the springs of the three Si–Si bonds at the dangling-bond atom, and of the angles between them, are instead 10% softer before passivation, the weakening rises by 0.004 eV. The true change of these springs is not determined here.

**Anharmonicity.** Replace the two stretching potentials by Morse wells, \(V=D(1-e^{-ax})^2\), with rough depths \(D\) of 4.75 eV for H\(_2\) and 3.5 eV for Si–H. The parameter \(a\) is set by the harmonic wavenumber, and the bends stay harmonic. Solving the Schrödinger equation numerically on a grid changes the weakening only to 0.073 eV. The Morse well lowers the zero-point energy of H\(_2\) by 32 cm\(^{-1}\), more than the roughly 22 cm\(^{-1}\) of an accurate H\(_2\) potential curve; with the latter the weakening is 0.072 eV.

A larger change comes from the meaning of the input. An infrared line gives the transition from the ground level to the first excited level, which in a Morse well lies below the harmonic wavenumber. If 2100 cm\(^{-1}\) is such a transition, the harmonic stretch in this well is 2185 cm\(^{-1}\), and the weakening becomes 0.078 eV (0.077 eV with the accurate H\(_2\) curve). The reading of the stretch wavenumber alone therefore moves the result between about 0.07 and 0.08 eV. This is not a full error range, because changes in the silicon springs, the oxide and the anharmonicity of the bends, which is not sized here, come on top.

**Temperature.** At temperature \(T\), the site gains thermal vibrational energy, while the gas loses half a molecule's thermal enthalpy. With \(k\) Boltzmann's constant, the amount to be added to equation (3) is

\[
\Delta H_{\mathrm{th}}=\sum_{\nu_s,\nu_b,\nu_b}\frac{hc\nu}{e^{hc\nu/kT}-1}
-\frac12\left(\frac52kT+U_{\mathrm{rot}}+\frac{hc\nu_{\mathrm{H_2}}}{e^{hc\nu_{\mathrm{H_2}}/kT}-1}\right).
\]

The term \(\frac52kT\) is the translational energy \(\frac32kT\) plus \(pV=kT\) per molecule. The rotational energy \(U_{\mathrm{rot}}\) is summed over the levels of a rigid rotor with a bond length of 0.074 nm, with odd \(J\) weighted three times as heavily as even \(J\) for the nuclear spins. The result is \(-0.041\) eV at 400 K, a hot device, and \(-0.042\) eV at 700 K, a typical forming-gas anneal. The combined reduction of the heat released is then only about 0.03 eV at either temperature.

The free energy behaves differently, because passivation removes gas molecules that have a large entropy. Its thermal part is

\[
\Delta G_{\mathrm{th}}=kT\sum_{\nu_s,\nu_b,\nu_b}\ln\left(1-e^{-hc\nu/kT}\right)+kT\ln2-\frac12\mu_{\mathrm{th}},
\]

\[
\mu_{\mathrm{th}}=-kT\ln\left[\left(\frac{2m_{\mathrm H}kT}{2\pi\hbar^2}\right)^{3/2}\frac{kT}{p}\,q_{\mathrm{rot}}\right]+kT\ln\left(1-e^{-hc\nu_{\mathrm{H_2}}/kT}\right).
\]

The term \(kT\ln2\) accounts for the two electron-spin states lost by the dangling bond. The rotational sum \(q_{\mathrm{rot}}\) has weights \(\frac14(2J+1)\) for even \(J\) and \(\frac34(2J+1)\) for odd \(J\). This removes the molecule's four nuclear-spin states; half their logarithm, \(\ln2\), cancels against the two spin states of the bonded proton.

At a hydrogen pressure of 76 Torr, \(\Delta G_{\mathrm{th}}\) is 0.285 eV at 400 K and 0.53 eV at 700 K. Together with the zero-point term, and rounded only after adding, the opposition to passivation is 0.36 and 0.60 eV. These values assume that the silicon modes cancel; in the spring model above, springs that are 10% softer before passivation raise them by 0.006 eV at 400 K and 0.010 eV at 700 K. An estimate of the equilibrium needs this whole correction to \(D_e\), not the zero-point part alone.

**The real interface.** The chosen wavenumbers are rough typical values for hydrogen on a silicon atom with three silicon neighbours, the arrangement at a P\(_b\) centre on a (111) interface. Disorder spreads them from site to site. By equation (3), a shift of both bends by 50 cm\(^{-1}\) moves the result by 0.006 eV. Of the assumptions whose effect was sized here, that of 0 K matters most for the equilibrium at 400 or 700 K. The value of 0.07 eV is a correction to a calculated static energy \(D_e\); the thermal terms must be added before that energy is used to predict how many bonds are passivated at equilibrium. Whether equilibrium is reached depends on reaction barriers, which are not treated here. If the approach to it is slow at the temperature of the device, the passivated fraction depends on the device's history.
